# Diffuse Reflection from a Weakly Rough Hard Wall at First Order: verification in Python

```python
# Result under test: a wave hitting a rough hard wall z = h(x, y) leaves the
# specular direction with probability, to lowest order in h,
#     P = 4 kz * Integral d2K'/(2 pi)^2  S(K' - K) kz',   kz' = sqrt(k^2 - K'^2)
# k: wave number; K, kz: lateral and normal parts of the incident wave vector;
# K', kz': the same for the outgoing wave; S: spectrum of the height h.
# Gaussian roughness: <h(0)h(R)> = rms^2 exp(-R^2/xi^2).
# Lengths are in nm, wave numbers in 1/nm, energies in eV, angles are measured
# from the surface plane.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, i0e, j0

rng = np.random.default_rng(7)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)


def spectrum(q, rms, xi):
    return np.pi * rms**2 * xi**2 * np.exp(-(q * xi)**2 / 4)


def diffuse_polar(k, angle_deg, rms, xi):
    """P and mean outgoing angle; the azimuth integral is done by a Bessel function."""
    a = np.radians(angle_deg)
    kz, K = k * np.sin(a), k * np.cos(a)
    polar = np.pi / 4 * (NODES + 1)
    K_out, kz_out = k * np.sin(polar), k * np.cos(polar)
    f = (WEIGHTS * np.pi / 4 * kz_out * K_out * kz_out
         * np.exp(-(xi * (K - K_out))**2 / 4) * i0e(xi**2 * K * K_out / 2))
    probability = 4 * kz * np.pi * rms**2 * xi**2 / (2 * np.pi) * f.sum()
    mean_angle = 90 - np.degrees((f * polar).sum() / f.sum())
    return probability, mean_angle


def diffuse_grid(k, angle_deg, rms, xi, mass_ratio=1.0, loss=0.0):
    """P by a plain sum over the lateral wave-vector change (qx, qy)."""
    a = np.radians(angle_deg)
    kz, K = k * np.sin(a), k * np.cos(a)
    n, q_max = 1200, 9 / xi
    dq = 2 * q_max / n
    q = -q_max + dq * (np.arange(n) + 0.5)
    qx, qy = q[:, None], q[None, :]
    kz2 = kz**2 + mass_ratio * (K**2 - (K + qx)**2 - qy**2)
    kz_out = np.sqrt(kz2 + 1j * loss).real
    s = spectrum(np.hypot(qx, qy), rms, xi)
    return 4 * kz * (s * kz_out).sum() * dq**2 / (2 * np.pi)**2


def solve_wall(points, height, K, shifts, k, tail=0.0, slope=None):
    """Outgoing amplitudes that meet the boundary condition on the true surface.
    tail = 0: psi = 0. tail > 0: psi = tail * (normal derivative), slope along x."""
    K_out = K + shifts
    kz = np.sqrt(k**2 - K @ K)
    kz_out = np.sqrt(k**2 - (K_out**2).sum(axis=1) + 0j)
    A = np.exp(1j * (points @ shifts.T) + 1j * height[:, None] * kz_out)
    b = -np.exp(-1j * kz * height)
    if tail > 0:
        t = tail / np.sqrt(1 + slope**2)
        A = A * (1 - t[:, None] * 1j * (kz_out - slope[:, None] * K_out[:, 0]))
        b = b * (1 - t * 1j * (-kz - slope * K[0]))
    return np.linalg.lstsq(A, b, rcond=None)[0], kz_out, kz


# ---- test: channel probabilities and specular amplitude, doubly periodic wall
k_test, K_test, G = 5.0, np.array([1.3, 0.7]), 2.0
side = np.arange(20) * 2 * np.pi / G / 20
X, Y = np.meshgrid(side, side, indexing="ij")
pts = np.column_stack([X.ravel(), Y.ravel()])
surface = np.zeros(len(pts))
for nx, ny in [(1, 0), (0, 1), (1, 1), (1, -1), (2, 0), (0, 2), (2, 1)]:
    phase = rng.uniform(0, 2 * np.pi)
    surface += rng.uniform(0.5, 1) * np.cos(G * (pts @ np.array([nx, ny])) + phase)
surface *= 0.001 / surface.std()
orders = np.array([(i, j) for i in range(-4, 5) for j in range(-4, 5)])
shifts = G * orders
h_fourier = np.exp(-1j * (pts @ shifts.T)).T @ surface / len(pts)
specular = int(np.where((orders == 0).all(axis=1))[0][0])
channel_sum, r0_sum, flux_error_2d = 0, 0, 0
for sign in (1, -1):              # averaging h and -h removes odd powers of h
    r, kz_out, kz_in = solve_wall(pts, sign * surface, K_test, shifts, k_test)
    channel = kz_out.real / kz_in * abs(r)**2
    flux_error_2d = max(flux_error_2d, abs(channel.sum() - 1))
    channel_sum = channel_sum + channel / 2
    r0_sum = r0_sum + r[specular] / 2
predicted = 4 * kz_in * kz_out.real * abs(h_fourier)**2
others = np.arange(len(orders)) != specular
channel_error = abs(channel_sum - predicted)[others].max() / predicted.max()
r0_shift = 2 * kz_in * (kz_out * abs(h_fourier)**2).sum()
specular_error = abs(r0_sum + 1 - r0_shift) / abs(r0_shift)
assert flux_error_2d < 1e-7
assert channel_error < 1e-3
assert specular_error < 1e-3
assert abs(r0_shift.imag) > 0.01 * abs(r0_shift)   # decaying waves do take part

# ---- example inputs (rough values for an indium link between cold chips)
atoms_per_nm3, electrons_per_atom = 38.0, 3
rms, xi, angle = 0.2, 10.0, 2.0
barrier_above_fermi, temperature = 4.0, 4.2
mean_free_path, film_thickness, mass_ratio = 1000.0, 1000.0, 1.2
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
k = (3 * np.pi**2 * atoms_per_nm3 * electrons_per_atom)**(1 / 3)
E_fermi = hbar2_2m * k**2
kz, K = k * np.sin(np.radians(angle)), k * np.cos(np.radians(angle))
k_barrier = np.sqrt((E_fermi + barrier_above_fermi) / hbar2_2m)
tail = 1 / np.sqrt(k_barrier**2 - kz**2)

# ---- test: roughness spectrum from its definition
q_test = 0.25
s_direct = quad(lambda R: 2 * np.pi * R * rms**2 * np.exp(-(R / xi)**2)
                * j0(q_test * R), 0, 8 * xi, limit=200)[0]
assert abs(s_direct / spectrum(q_test, rms, xi) - 1) < 1e-6

# ---- test: two quadratures and three limits of the probability
P, mean_out = diffuse_polar(k, angle, rms, xi)
P_grid = diffuse_grid(k, angle, rms, xi)
assert abs(P_grid / P - 1) < 2e-3
smooth = diffuse_polar(k, 60, rms, xi)[0] / (4 * (k * np.sin(np.pi / 3) * rms)**2)
assert abs(smooth - 1) < 0.01
xi_short = 0.01 / k
short = (diffuse_polar(k, 40, rms, xi_short)[0]
         / (2 / 3 * np.sin(np.radians(40)) * k**4 * rms**2 * xi_short**2))
assert abs(short - 1) < 1e-3
kz_low = k * np.sin(np.radians(0.05))
graze_coefficient = gamma(0.75) / np.sqrt(np.pi)
grazing_formula = 4 * kz_low * rms**2 * np.sqrt(k / xi) * graze_coefficient
grazing = diffuse_polar(k, 0.05, rms, xi)[0] / grazing_formula
assert abs(grazing - 1) < 0.02

# ---- test: finite potential step, waves matched on both sides of a weak ripple
ripple, G1 = 0.001, 0.2
n1 = np.arange(-4, 5)
x1 = np.arange(40) * 2 * np.pi / G1 / 40
h1 = ripple * np.cos(G1 * x1)
K1 = K + G1 * n1
q1 = np.sqrt(k**2 - K1**2 + 0j)
decay1 = np.sqrt(k_barrier**2 - k**2 + K1**2)
inside = np.exp(1j * G1 * np.outer(x1, n1) + 1j * np.outer(h1, q1))
outside = np.exp(1j * G1 * np.outer(x1, n1) + np.outer(h1, decay1))
incoming = np.exp(-1j * kz * h1)
A = np.block([[inside, -outside], [1j * q1 * inside, -decay1 * outside]])
b = np.concatenate([-incoming, 1j * kz * incoming])
r1 = np.linalg.lstsq(A, b, rcond=None)[0][:9]
step_channel = q1[3].real / kz * abs(r1[3])**2
step_ratio = step_channel / (4 * kz * q1[3].real * (ripple / 2)**2)
assert abs(step_ratio - 1) < 3e-3

# ---- higher orders in h: full solutions for random ridged surfaces h(x)
# (one period, fixed Fourier magnitudes, random phases; the standard error below
# covers only the scatter over phases, not the choice of period or magnitudes)
length = 240.0
dq = 2 * np.pi / length
n = np.arange(-int(1.8 / dq), int(1.2 / dq) + 1)
x = np.arange(300) * length / 300
line = np.column_stack([x, np.zeros_like(x)])
shifts_1d = np.column_stack([n * dq, np.zeros(len(n))])
K_vec = np.array([K, 0.0])


def spectrum_1d(q):
    return np.sqrt(np.pi) * rms**2 * xi * np.exp(-(q * xi)**2 / 4)


kz_n = np.sqrt(k**2 - (K + n * dq)**2 + 0j).real
terms = 4 * kz * kz_n * spectrum_1d(n * dq) / length
first_order = terms[n != 0].sum()
q_fine = np.linspace(-1.8, 1.2, 300001)
kz_fine = np.sqrt(np.maximum(k**2 - (K + q_fine)**2, 0))
P_ridges = (4 * kz * (spectrum_1d(q_fine) * kz_fine).sum()
            * (q_fine[1] - q_fine[0]) / (2 * np.pi))
assert abs(P_ridges / P - 1) < 0.03          # ridges stand in for a 2D surface
assert abs(terms.sum() / P_ridges - 1) < 0.03   # the patch is long enough

m = np.arange(1, int(1.2 / dq) + 1)
amplitude = 2 * np.sqrt(spectrum_1d(m * dq) / length)
cases = {"hard": (1.0, 0.0), "hard weak": (0.1, 0.0),
         "soft": (1.0, tail), "soft weak": (0.1, tail)}
ratios = {name: [] for name in cases}
flux_error_1d = 0
n_surfaces = 10
for _ in range(n_surfaces):
    phases = np.outer(x, m * dq) + rng.uniform(0, 2 * np.pi, len(m))
    h = np.cos(phases) @ amplitude
    dh = -np.sin(phases) @ (amplitude * m * dq)
    for name, (scale, depth) in cases.items():
        pair = 0
        for sign in (1, -1):
            s = sign * scale
            r, kzo, _unused = solve_wall(line, s * h, K_vec, shifts_1d, k,
                                         depth, s * dh)
            flux = kzo.real / kz * abs(r)**2
            flux_error_1d = max(flux_error_1d, abs(flux.sum() - 1))
            pair += flux[n != 0].sum() / 2
        ratios[name].append(pair / (first_order * scale**2))
mean_ratio = {name: np.mean(v) for name, v in ratios.items()}
error_ratio = {name: np.std(v, ddof=1) / np.sqrt(n_surfaces)
               for name, v in ratios.items()}
assert flux_error_1d < 1e-3
assert abs(mean_ratio["hard weak"] - 1) < 0.01
assert abs(mean_ratio["soft weak"] - 1) < 0.02

# ---- other neglected effects, as relative changes of P
kT = const.k * temperature / const.e
change_mass = diffuse_grid(k, angle, rms, xi, mass_ratio=mass_ratio) / P_grid - 1
k_hot = k * np.sqrt(1 + kT / E_fermi)
change_heat = diffuse_polar(k_hot, angle, rms, xi)[0] / P - 1
change_loss = diffuse_grid(k, angle, rms, xi, loss=k / mean_free_path) / P_grid - 1
angle_fail = brentq(lambda a: diffuse_polar(k, a, rms, xi)[0] - 1, angle, 89)

print("TESTS")
print(f"2D wall: largest channel error / largest channel = {channel_error:.1e}")
print(f"2D wall: relative error of specular amplitude shift = {specular_error:.1e}")
print(f"2D wall: flux balance error = {flux_error_2d:.1e}")
print(f"finite step / hard wall, weak ripple channel = {step_ratio:.5f}")
print(f"P / smooth-surface limit at 60 deg = {smooth:.5f}")
print(f"P / short-correlation limit at 40 deg = {short:.5f}")
print(f"P / extreme-grazing limit at 0.05 deg = {grazing:.4f}")
print(f"Gamma(3/4)/sqrt(pi) = {graze_coefficient:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"atom density = {atoms_per_nm3:.0f} per nm^3, electrons per atom = {electrons_per_atom}")
print(f"rms height = {rms} nm, correlation length = {xi} nm")
print(f"angle from surface plane = {angle} deg, temperature = {temperature} K")
print(f"barrier above Fermi level = {barrier_above_fermi} eV")
print("EXAMPLE RESULTS")
print(f"Fermi wave number k = {k:.3f} 1/nm")
print(f"Fermi energy = {E_fermi:.3f} eV")
print(f"Fermi wavelength = {2 * np.pi / k:.3f} nm")
print(f"kz = {kz:.4f} 1/nm, K = {K:.4f} 1/nm")
print(f"S(0) = {spectrum(0, rms, xi):.3f} nm^4")
print(f"integral of S kz' d2K'/(2 pi)^2 = {P / (4 * kz):.5f} nm")
print(f"diffuse probability P = {P:.4f}")
print(f"specularity 1 - P = {1 - P:.4f}")
print(f"4 kz^2 rms^2 at the same angle = {4 * (kz * rms)**2:.4f}")
print(f"mean angle of diffuse electrons = {mean_out:.2f} deg")
print(f"kz * rms = {kz * rms:.4f}")
print(f"kz' * rms at mean outgoing angle = {k * np.sin(np.radians(mean_out)) * rms:.4f}")
print(f"rms slope along x = {np.sqrt(2) * rms / xi:.4f}")
print("LIMITS OF THE FIRST-ORDER RESULT")
print(f"angle where formula gives P = 1: {angle_fail:.2f} deg")
for a in (1, 5, 10, 90):
    print(f"formula at {a} deg: P = {diffuse_polar(k, a, rms, xi)[0]:.4f}")
print(f"ridged surfaces, first-order P (continuum) = {P_ridges:.4f}")
print(f"random-phase surfaces solved = {n_surfaces}, each with h and -h; +- covers phase scatter only")
print(f"flux balance error, ridged surfaces = {flux_error_1d:.1e}")
for name, label in (("hard", "hard wall, full roughness"),
                    ("hard weak", "hard wall, roughness / 10"),
                    ("soft", "finite barrier, full roughness"),
                    ("soft weak", "finite barrier, roughness / 10")):
    print(f"full / first order, {label} = {mean_ratio[name]:.4f} +- {error_ratio[name]:.4f}")
print(f"P corrected by hard-wall ratio = {P * mean_ratio['hard']:.4f}")
print(f"decay length in barrier = {tail:.4f} nm")
print(f"mass ratio m_z/m_lateral = {mass_ratio}: change of P = {100 * change_mass:.2f} %")
print(f"kT = {1000 * kT:.3f} meV; change of P for energy + kT = {100 * change_heat:.4f} %")
print(f"mean free path {mean_free_path:.0f} nm: change of P = {100 * change_loss:.2f} %")
print(f"film {film_thickness:.0f} nm thick: kz level spacing / kz = {np.pi / film_thickness / kz:.4f}")
print("checks complete")
```

Running it gives:

```
TESTS
2D wall: largest channel error / largest channel = 7.1e-05
2D wall: relative error of specular amplitude shift = 1.7e-05
2D wall: flux balance error = 4.1e-15
finite step / hard wall, weak ripple channel = 1.00000
P / smooth-surface limit at 60 deg = 0.99986
P / short-correlation limit at 40 deg = 0.99998
P / extreme-grazing limit at 0.05 deg = 0.9927
Gamma(3/4)/sqrt(pi) = 0.6914
EXAMPLE INPUTS (rough)
atom density = 38 per nm^3, electrons per atom = 3
rms height = 0.2 nm, correlation length = 10.0 nm
angle from surface plane = 2.0 deg, temperature = 4.2 K
barrier above Fermi level = 4.0 eV
EXAMPLE RESULTS
Fermi wave number k = 15.001 1/nm
Fermi energy = 8.573 eV
Fermi wavelength = 0.419 nm
kz = 0.5235 1/nm, K = 14.9915 1/nm
S(0) = 12.566 nm^4
integral of S kz' d2K'/(2 pi)^2 = 0.03593 nm
diffuse probability P = 0.0752
specularity 1 - P = 0.9248
4 kz^2 rms^2 at the same angle = 0.0439
mean angle of diffuse electrons = 7.73 deg
kz * rms = 0.1047
kz' * rms at mean outgoing angle = 0.4038
rms slope along x = 0.0283
LIMITS OF THE FIRST-ORDER RESULT
angle where formula gives P = 1: 9.92 deg
formula at 1 deg: P = 0.0358
formula at 5 deg: P = 0.2562
formula at 10 deg: P = 1.0174
formula at 90 deg: P = 35.9997
ridged surfaces, first-order P (continuum) = 0.0756
random-phase surfaces solved = 10, each with h and -h; +- covers phase scatter only
flux balance error, ridged surfaces = 2.0e-06
full / first order, hard wall, full roughness = 0.9502 +- 0.0010
full / first order, hard wall, roughness / 10 = 0.9995 +- 0.0000
full / first order, finite barrier, full roughness = 0.9504 +- 0.0010
full / first order, finite barrier, roughness / 10 = 0.9996 +- 0.0000
P corrected by hard-wall ratio = 0.0715
decay length in barrier = 0.0551 nm
mass ratio m_z/m_lateral = 1.2: change of P = 8.35 %
kT = 0.362 meV; change of P for energy + kT = 0.0033 %
mean free path 1000 nm: change of P = 0.33 %
film 1000 nm thick: kz level spacing / kz = 0.0060
checks complete
```
